# Exciton Doublet Splitting from Long-Range Exchange on an Elongated Island

A heavy-hole exciton in a quantum well is localised on an island of the interface. Its pair amplitude is taken as a product,

\[
\Psi=F(\mathbf R)\,f(\rho)\,\varphi_e(z_e)\,\varphi_h(z_h),\qquad
F=\frac{1}{\sqrt{\pi ab}}\exp\!\left(-\frac{x^2}{2a^2}-\frac{y^2}{2b^2}\right),
\]

where \(\mathbf R=(x,y)\) is the in-plane centre of mass, \(\rho\) is the electron–hole separation in the plane, and \(a\ge b\). Both \(F\) and \(f\) are normalised in two dimensions. The elongation is \(\lambda=a/b\) and the mean length is \(L=\sqrt{ab}\).

The envelope is smooth on the lattice scale, the hole is purely heavy, and one dielectric constant \(\varepsilon\) describes well and barriers. The product \(\zeta(z)=\varphi_e\varphi_h\) is real and is taken to integrate to one, which neglects the slight mismatch between the electron and hole profiles. Formulas are in Gaussian form, so \(e^2\) stands for \(e^2/4\pi\epsilon_0\) in SI. Lengths are in nm and energies in eV or µeV, the natural scales of the problem.

## (a) Exchange as an electrostatic energy

**Show that long-range exchange is the Coulomb energy of a polarisation charge, and find the interband dipole.**

**Solution.** The Coulomb operator is \(\frac12\iint n(\mathbf r)n(\mathbf r')/(\varepsilon|\mathbf r-\mathbf r'|)\), with \(n\) the charge-density operator. In the exchange process one density annihilates the pair \(\beta\) and the other creates the pair \(\alpha\). Either density can do either job. The two equal contributions cancel the factor \(1/2\):

\[
H_{\alpha\beta}=\iint\frac{\rho_\alpha^*(\mathbf r)\rho_\beta(\mathbf r')}{\varepsilon|\mathbf r-\mathbf r'|}\,d^3r\,d^3r',\qquad
\rho_\beta(\mathbf r)=\langle0|n(\mathbf r)|\beta\rangle .
\]

The long-range part comes from small wave vectors \(\mathbf q\), for which we need the overlap of a valence Bloch function with a conduction function displaced by \(\mathbf q\). Displacement adds \((\hbar/m_0)\mathbf q\cdot\mathbf p\) to the Bloch Hamiltonian. First-order perturbation theory mixes the valence function into the conduction function:

\[
\langle u_v|u_{c,\mathbf q}\rangle
=\frac{\hbar\,\mathbf q\cdot\mathbf p_{vc}}{m_0E_g}
=-i\mathbf q\cdot\mathbf d_{vc},\qquad
\mathbf d_{vc}=\frac{i\hbar\,\mathbf p_{vc}}{m_0E_g}.
\]

The zeroth-order overlap vanishes by orthogonality. Since \(-i\mathbf q\cdot\mathbf P\) is the Fourier form of \(-\nabla\cdot\mathbf P\), the transition charge is a polarisation charge. Its overall sign drops out of \(H_{\alpha\beta}\).

With \(p=|\langle S|p_x|X\rangle|\) and the Kane energy \(E_P=2p^2/m_0\), the dipole length satisfies

\[
d^2=\frac{\hbar^2p^2}{m_0^2E_g^2}=\frac{\hbar^2E_P}{2m_0E_g^2}.
\]

As an approximation, band-edge values are used for all wave vectors in the exciton. This neglects the growth of the pair energy with wave vector, which would reduce the dipole. Summing over the wave vectors puts electron and hole at the same place, so the in-plane polarisation is

\[
\mathbf P_\alpha(\mathbf R,z)=e\,\mathbf d_\alpha f(0)F(\mathbf R)\zeta(z).
\]

## (b) The spin structure

**Which of the four electron–hole states feel this interaction, and along which axes are their dipoles?**

**Solution.** The heavy-hole valence functions are

\[
v_+=-\frac{(X+iY)\uparrow}{\sqrt2},\qquad
v_-=\frac{(X-iY)\downarrow}{\sqrt2}.
\]

The position operator conserves spin. The pairs \((v_+,S\downarrow)\) and \((v_-,S\uparrow)\) therefore have no dipole and are dark. The other two have

\[
\mathbf d_1=-\frac{d(\hat{\mathbf x}-i\hat{\mathbf y})}{\sqrt2},\qquad
\mathbf d_2=\frac{d(\hat{\mathbf x}+i\hat{\mathbf y})}{\sqrt2}.
\]

Form \(|X\rangle=(|2\rangle-|1\rangle)/\sqrt2\) and \(|Y\rangle=-i(|2\rangle+|1\rangle)/\sqrt2\). Their dipoles are

\[
\mathbf d_X=\frac d2[(\hat{\mathbf x}+i\hat{\mathbf y})+(\hat{\mathbf x}-i\hat{\mathbf y})]=d\hat{\mathbf x},
\]
\[
\mathbf d_Y=-\frac{id}{2}[(\hat{\mathbf x}+i\hat{\mathbf y})-(\hat{\mathbf x}-i\hat{\mathbf y})]=d\hat{\mathbf y}.
\]

Each linear state carries the full dipole \(d\), with no further spin factor. In a symmetric well the short-range exchange acts on the bright pair through an isotropic in-plane tensor. It moves both bright states equally and leaves their difference to the long-range part.

## (c) Reduction to an average over wave vectors

**Write the exchange matrix of a very thin well as a Gaussian average.**

**Solution.** For fixed in-plane \(\mathbf q\), the potential of a unit charge sheet at \(z=0\) obeys \((\partial_z^2-q^2)v=-(4\pi/\varepsilon)\delta(z)\). The decaying solution with the correct jump in slope is

\[
v(q,z)=\frac{2\pi}{\varepsilon q}e^{-q|z|}.
\]

In a thin well the exponential is one. The transform of the envelope is

\[
\tilde F=\frac{2\pi ab}{\sqrt{\pi ab}}\,e^{-(a^2q_x^2+b^2q_y^2)/2},\qquad
|\tilde F|^2=4\pi ab\,e^{-a^2q_x^2-b^2q_y^2}.
\]

Two factors \(\mathbf q\cdot\mathbf d\) from the charges and one \(v\) give

\[
H_{\alpha\beta}=C\left\langle\frac{q_\alpha q_\beta}{q}\right\rangle,\qquad
C=\frac{2\pi e^2d^2f(0)^2}{\varepsilon},\qquad
\langle g\rangle=\int\frac{d^2q}{(2\pi)^2}|\tilde F|^2g .
\]

The weight integrates to one. It is even in \(q_x\), so \(H_{xy}=0\): the states \(|X\rangle\) and \(|Y\rangle\) diagonalise the exchange. These are first-order energies, with the envelope held fixed.

## (d) The two energies and their difference

**Evaluate the averages in closed form.**

**Solution.** In polar coordinates let \(g(\theta)=a^2\cos^2\theta+b^2\sin^2\theta\). The radial integral is \(\int_0^\infty q^2e^{-q^2g}dq=\sqrt\pi/(4g^{3/2})\). The prefactor of the measure is \(4\pi ab/(2\pi)^2=ab/\pi\), and the four quadrants contribute equally:

\[
H_{xx}=\frac{Cab}{\sqrt\pi}\int_0^{\pi/2}\frac{\cos^2\theta}{g^{3/2}}d\theta
=\frac{Cb}{\sqrt\pi a^2}I_c,\qquad
H_{yy}=\frac{Cb}{\sqrt\pi a^2}I_s .
\]

Here \(m=1-b^2/a^2=1-\lambda^{-2}\), \(D=1-m\sin^2\theta\), and \(I_c,I_s\) are the integrals of \(\cos^2\theta\,D^{-3/2}\) and \(\sin^2\theta\,D^{-3/2}\) over the quadrant. Define the complete elliptic integrals

\[
\mathsf K(m)=\int_0^{\pi/2}D^{-1/2}d\theta,\qquad
\mathsf E(m)=\int_0^{\pi/2}D^{1/2}d\theta .
\]

First find \(I_0=I_c+I_s=\int D^{-3/2}d\theta\). Differentiation gives

\[
\frac{d}{d\theta}\frac{\sin\theta\cos\theta}{D^{1/2}}
=\frac{1-2\sin^2\theta+m\sin^4\theta}{D^{3/2}} .
\]

Multiplied by \(m\), the numerator is \(D^2-(1-m)\). The left side integrates to zero, so \(\mathsf E=(1-m)I_0\), or \(I_0=\lambda^2\mathsf E\). Next, writing \(D^{-1/2}=D\,D^{-3/2}\) gives \(\mathsf K=I_0-mI_s\). Hence

\[
I_s=\frac{\lambda^2\mathsf E-\mathsf K}{m},\qquad
I_c=I_0-I_s=\frac{\mathsf K-(1-m)I_0}{m}=\frac{\mathsf K-\mathsf E}{m}.
\]

Since \(b/(a^2m)=b/(a^2-b^2)=1/[b(\lambda^2-1)]\),

\[
H_{xx}=\frac{C(\mathsf K-\mathsf E)}{\sqrt\pi\,b(\lambda^2-1)},\qquad
H_{yy}=\frac{C(\lambda^2\mathsf E-\mathsf K)}{\sqrt\pi\,b(\lambda^2-1)} .
\]

Subtracting, and using \(b=L/\sqrt\lambda\),

\[
\boxed{\Delta=H_{yy}-H_{xx}=\frac{C}{\sqrt\pi L}\,
\frac{\sqrt\lambda\,[(\lambda^2+1)\mathsf E(m)-2\mathsf K(m)]}{\lambda^2-1}}
\]

A direct real-space Coulomb integration of the charges \(-\partial_xF\) and \(-\partial_yF\), for \(\lambda=2\) and \(1.3\), agrees with \(H_{xx}\) and \(H_{yy}\) to better than one part in \(10^5\).

## (e) How the splitting depends on elongation

**At fixed area and fixed \(C\), prove that the splitting grows with elongation, and find its limits.**

**Solution.** Let \(s=\ln\lambda\), so \(a^2=L^2e^s\) and \(b^2=L^2e^{-s}\). Substitute \(q_x=e^{-s/2}t_x\), \(q_y=e^{s/2}t_y\). The Jacobian is one and the weight becomes isotropic, independent of \(s\). The sum of the two energies is

\[
T=H_{xx}+H_{yy}=C\langle W^{1/2}\rangle_0,\qquad
W=t_x^2e^{-s}+t_y^2e^s=q^2 .
\]

Its derivative is

\[
\frac{dT}{ds}=C\left\langle\frac{t_y^2e^s-t_x^2e^{-s}}{2W^{1/2}}\right\rangle_0
=\frac C2\left\langle\frac{q_y^2-q_x^2}{q}\right\rangle=\frac\Delta2 .
\]

The splitting is thus twice the slope of the total exchange energy plotted against \(\ln\lambda\). Because \(W''=W\) and \(|W'|\le W\),

\[
\frac{d^2W^{1/2}}{ds^2}=\frac{2W^2-W'^2}{4W^{3/2}}\ge\frac{W^{1/2}}4 ,
\]

and therefore \(d\Delta/ds=2\,d^2T/ds^2\ge T/2>0\). The splitting vanishes at \(s=0\) by symmetry, so it is positive for \(\lambda>1\). The state polarised along the short axis is higher: its polarisation varies over the shorter length and produces the larger charge density.

**Nearly round island.** The sum of the energies in (d) is \(T=C\mathsf E/(\sqrt\pi b)\). At \(\lambda=1\), \(\mathsf E=\pi/2\) and \(T_0=C\sqrt\pi/(2L)\). With \(t_x=t\cos\phi\), \(t_y=t\sin\phi\), we have \(W=t^2\) and \(W'=-t^2\cos2\phi\). The second derivative of \(W^{1/2}\) is then \(t(2-\cos^22\phi)/4\), whose angular average is \(3t/8\). Thus \(d\Delta/ds=\frac34T_0\) at \(s=0\), and

\[
\Delta\simeq\frac{3\sqrt\pi}{8}\frac CL\ln\lambda .
\]

Exchanging the axes changes the sign of both \(s\) and \(\Delta\). The expansion therefore has no \(s^2\) term, and the first correction is cubic.

**Long island.** For \(\lambda\to\infty\), \(\mathsf E\to1\), while \(\mathsf K\) grows logarithmically and is negligible beside \(\lambda^2\). Then

\[
\Delta\to\frac{C}{\sqrt\pi\,b}=\frac{C\sqrt\lambda}{\sqrt\pi\,L}.
\]

At fixed short length the splitting saturates; at fixed area it grows as \(\sqrt\lambda\). This limit assumes a thin well, no retardation and the product form of \(\Psi\): \(b\) must stay well above both the well width and the exciton radius, and well below the reduced wavelength of light in the medium. For the GaAs values in (g), with a radius of 10 nm and a reduced wavelength of about 35 nm, this leaves little room, so the limit is mainly a guide to the formula.

## (f) Finite thickness and retardation

**Find the leading effect of the well width, and replace the electrostatic kernel by the radiative one.**

**Solution.** A finite width inserts

\[
J(q)=\iint\zeta(z)\zeta(z')e^{-q|z-z'|}dz\,dz'\simeq1-q\bar z,\qquad
\bar z=\iint\zeta\zeta'|z-z'|\,dz\,dz' .
\]

The Gaussian weight has \(\langle q_x^2\rangle=1/(2a^2)\) and \(\langle q_y^2\rangle=1/(2b^2)\), hence

\[
\delta\Delta=-\frac{C\bar z}{2}\left(\frac1{b^2}-\frac1{a^2}\right).
\]

For an infinite well of width \(w\), \(\zeta=(2/w)\sin^2(\pi z/w)\). With \(t=z/w\), its cumulative integral is \(G=t-S\), \(S=\sin(2\pi t)/(2\pi)\). The mean distance between two independent points is \(2w\int_0^1G(1-G)dt\), and \(G(1-G)=t(1-t)+(2t-1)S-S^2\). The three integrals are \(1/6\), \(-1/(2\pi^2)\) and \(1/(8\pi^2)\), the last subtracted. Thus

\[
\bar z=w\left(\frac13-\frac5{4\pi^2}\right).
\]

For retardation, let \(k=\sqrt\varepsilon\,\omega/c\). The scalar potential of \(-\nabla\cdot\mathbf P\) and the vector potential of the current \(-i\omega\mathbf P\) together give

\[
\mathbf E=\frac1\varepsilon(k^2+\nabla\nabla\cdot)\int\frac{e^{ik|\mathbf r-\mathbf r'|}}{|\mathbf r-\mathbf r'|}\mathbf P(\mathbf r')d^3r' .
\]

The planar transform of the outgoing wave at \(z=0\) is \(2\pi/\sqrt{q^2-k^2-i0}\). The interaction \(-\mathbf P^*\cdot\mathbf E\) then replaces the thin-well kernel by

\[
C\,\frac{q_\alpha q_\beta-k^2\delta_{\alpha\beta}}{\sqrt{q^2-k^2-i0}} .
\]

For \(q>k\) it is real, and the \(\delta_{\alpha\beta}\) term cancels in the splitting. With \(q^2=u^2+k^2\), so that \(q\,dq/\sqrt{q^2-k^2}=du\), the radial integral becomes

\[
\int_0^\infty(u^2+k^2)e^{-(u^2+k^2)g}du
=\frac{\sqrt\pi}{4g^{3/2}}e^{-k^2g}(1+2k^2g).
\]

For small \(k^2g\) the new factor is \(1+k^2g\). The added term weights \(\sin^2\theta-\cos^2\theta\) by \(g^{-1/2}\), which is largest along \(y\), so weak retardation increases \(\Delta\).

For \(q<k\) the root is \(-i\sqrt{k^2-q^2}\). The energy is imaginary there and gives the radiative width \(\Gamma_\alpha=-2\,\mathrm{Im}\,H_{\alpha\alpha}\):

\[
\Gamma_\alpha=2C\left\langle\frac{k^2-q_\alpha^2}{\sqrt{k^2-q^2}}\right\rangle_{q<k}.
\]

For an island much smaller than \(1/k\) the exponential weight is one. Setting \(q=k\sin t\) gives

\[
\Gamma=\frac{2Cab}{\pi}k^3\int_0^{\pi/2}\sin t\,(2\pi-\pi\sin^2t)\,dt=\frac83Ck^3ab .
\]

## (g) An island in a narrow GaAs/AlGaAs well

**Evaluate the splitting for \(L=16\) nm, \(\lambda=2\), and judge the neglected effects.**

**Solution.** The inputs are rough typical values: \(E_g=1.65\) eV (the transition energy of the well; the bulk GaAs gap of 1.52 eV would raise the electrostatic exchange energies below by 18%), \(E_P=25\) eV, \(\varepsilon=11.5\), \(w=4\) nm, and \(f\propto e^{-\rho/r_X}\) with \(r_X=10\) nm. Normalisation gives \(f(0)^2=2/(\pi r_X^2)=0.00637\) nm\(^{-2}\). With \(\hbar^2/2m_0=0.0381\) eV nm²,

\[
d^2=\frac{0.0381\times25}{1.65^2}=0.350\ \mathrm{nm}^2,
\]
\[
C=\frac{2\pi\times1.440\times0.350\times0.00637}{11.5}\ \mathrm{eV\,nm}\approx1752\ \text{µeV nm}.
\]

The lengths are \(a=22.63\) nm and \(b=11.31\) nm. At \(m=0.75\), \(\mathsf K=2.1565\) and \(\mathsf E=1.2111\), so

\[
H_{xx}=\frac{1752(2.1565-1.2111)}{\sqrt\pi\times11.31\times3}\approx27.5\ \text{µeV},
\]
\[
H_{yy}=\frac{1752(4\times1.2111-2.1565)}{\sqrt\pi\times11.31\times3}\approx78.3\ \text{µeV}.
\]

The splitting is \(\Delta\approx51\) µeV, or \(1.9\times10^{-6}\) Hartree. At the same area and \(C\), the formula rises from 13 µeV at \(\lambda=1.2\) to 123 µeV at \(\lambda=5\). The last value only shows the trend: there \(b=7.2\) nm is shorter than the exciton radius, and the product form is no longer justified. The logarithmic law is 0.6% below the full formula at \(\lambda=2\) and 4.4% below it at \(\lambda=5\).

**Thickness and light.** For the infinite-well profile of (f), the full \(J(q)\) lowers \(\Delta\) by 7.8%, to 46.8 µeV; the first-order formula gives 46.5 µeV. The infinite well understates this effect: at 4 nm it would put the transition near 1.94 eV, whereas finite Al\(_{0.3}\)Ga\(_{0.7}\)As barriers give about 1.64 eV, close to the value used here. With such barriers (offsets of about 0.24 and 0.13 eV) the carriers penetrate the barriers, \(\bar z\) grows from 0.83 to about 1.5 nm, and \(\Delta\) falls by about 13%, to 44 µeV. The mismatch of the electron and hole profiles, with a squared overlap of about 0.96, lowers it further to about 42 µeV. Retardation alone, with \(kL=0.45\), raises the thin-well value by 7.8%, to 54.7 µeV. The near cancellation of the two 7.8% changes is particular to this size and to the infinite-well profile: at fixed \(\lambda\), the leading relative corrections scale as \(w/L\) and \((kL)^2\). The radiative widths are 24 and 23 µeV, about half the splitting.

**Excited envelopes.** If the Gaussian is the ground state of a harmonic potential, exchange couples it to states with two centre-of-mass quanta. For total mass \(0.25m_0\) the quanta \(\hbar^2/(Ma^2)\) and \(\hbar^2/(Mb^2)\) are 0.60 and 2.38 meV. Second-order perturbation theory with the three two-quantum states changes \(\Delta\) by \(-0.3\) µeV; higher even states are omitted.

**Light-hole admixture.** Let each heavy-hole function acquire a light-hole amplitude \(\beta\), with principal axes along \(x\) and \(y\). For the in-plane dipoles this adds \(\beta(X-iY)\uparrow/\sqrt6\) to \(v_+\), and its partner to \(v_-\), which multiplies the \(x\) and \(y\) dipoles by \(1\mp\beta/\sqrt3\), apart from normalisation. To first order,

\[
\delta\Delta\simeq\frac{2\beta}{\sqrt3}(H_{xx}+H_{yy}).
\]

For an assumed \(\beta=\pm0.05\) the long-range splitting becomes 56.8 or 44.6 µeV, a change of 12%, when the electrostatic energies are used. The \(k^2\delta_{\alpha\beta}\) term of the retarded kernel cancels in \(\Delta\) but not in this sum: at \(kL=0.45\) the real parts of \(H_{xx}\) and \(H_{yy}\) drop to 1.4 and 56.1 µeV, and the light-hole correction shrinks from about 6 to about 3 µeV. The short-range exchange is then no longer isotropic in the plane and also contributes to the splitting; that part is not included here. A round island can then remain split.

**Comparison with real islands.** Splittings of some tens of µeV are the rough scale known for excitons on interface islands in narrow GaAs wells, and the model value lies in that range. This agreement is weak evidence, because \(\Delta\propto f(0)^2\propto r_X^{-2}\) and the radius was assumed, not calculated from the masses and \(\varepsilon\). With the other inputs fixed, \(r_X=8\) nm would give 79 µeV and \(r_X=12\) nm would give 35 µeV. The exponential form itself is also approximate, because its cusp overstates the contact density in a well of finite width. For the finite barriers above and the masses given below, the best exponential at \(\varepsilon=11.5\) has \(r_X\approx9.3\) nm and \(f(0)^2\approx0.0073\) nm\(^{-2}\), while the full relative-motion solution gives about 0.0060 nm\(^{-2}\), or 0.0053 nm\(^{-2}\) at \(\varepsilon=12.5\). The product form of \(\Psi\) is a further approximation. The short envelope length, 11.3 nm, barely exceeds the exciton radius, and the larger centre-of-mass quantum is 31.5% of the internal kinetic energy \(\hbar^2/(2\mu r_X^2)=7.6\) meV, where \(\mu\) is the reduced mass for electron and hole masses of \(0.07m_0\) and \(0.18m_0\). The resulting error has not been calculated. Real islands also have irregular outlines and a dielectric constant that differs between well and barrier; with \(r_X\) held fixed, using \(\varepsilon=12.5\) throughout lowers \(\Delta\) by 8%, to 46.7 µeV. The weaker attraction would also enlarge the exciton and lower \(\Delta\) further. At 4 K the thermal energy is 345 µeV, so in equilibrium both bright states are populated; resolving them depends on their linewidths. The separate corrections are listed in the numerical output and should not be read as one combined prediction.

## Calculated quantities

```
mean envelope length L = 16.0 nm, elongation = 2.0
long, short envelope lengths a, b = 22.63, 11.31 nm
well width = 4.0 nm, exciton radius = 10.0 nm
gap = 1.65 eV, Kane energy = 25.0 eV, eps = 11.5
electron, hole masses = 0.07, 0.18 m0
Coulomb constant e^2/(4 pi eps0) = 1.43996 eV nm
hbar^2/(2 m0) = 0.038100 eV nm^2
dipole length squared = 0.3499 nm^2, length = 0.5915 nm
contact density f(0)^2 = 0.006366 nm^-2
exchange constant C = 1752.30 micro-eV nm
m = 0.7500, K(m) = 2.156516, E(m) = 1.211056
long-axis exchange energy H_xx = 27.539 micro-eV
short-axis exchange energy H_yy = 78.287 micro-eV
splitting H_yy - H_xx = 50.748 micro-eV
splitting in Hartree = 1.8650e-06
fixed area: elongation, H_xx, H_yy, splitting, log law (micro-eV)
  1.1  45.143  52.081  6.939  6.938
  1.2  42.194  55.470  13.277  13.272
  1.5  35.242  64.811  29.569  29.515
  2.0  27.539  78.287  50.748  50.457
  3.0  18.928  100.267  81.339  79.972
  5.0  11.316  133.827  122.511  117.157
isotropic exchange energy = 48.529 micro-eV
mean distance zbar = 0.8267 nm
splitting with full thickness = 46.792 micro-eV
splitting with first-order thickness = 46.504 micro-eV
relative thickness change = -7.79 percent
light wave number k = 0.02836 nm^-1, k L = 0.454
splitting with retardation, thin well = 54.727 micro-eV
relative retardation change = 7.84 percent
radiative widths x, y = 24.186, 22.831 micro-eV
centre-of-mass quanta x, y = 0.595, 2.381 meV
internal kinetic energy = 7.559 meV
second-order shifts x, y = -1.008, -1.262 micro-eV
resulting change of splitting = -0.254 micro-eV
splitting, light-hole amplitude +0.05: 56.758 micro-eV
splitting, light-hole amplitude -0.05: 44.569 micro-eV
splitting if eps = 12.5: 46.688 micro-eV
thermal energy at 4 K = 344.7 micro-eV
```
